# An exact 90° ferroelectric wall at half the 180° wall energy

With rough parameters of the size found in tetragonal PbTiO3, a simple two-component model gives a 90° domain wall an energy of about 71 mJ/m² and a 180° wall about 142 mJ/m². The ratio is one half, and it stays one half when the polarization, the stiffness or the gradient coefficient is changed. For a 180° wall whose polarization passes straight through zero, this requires a particular value of the coupling between the two polarization components. That value also makes the 90° profile elementary.

## Setting and assumptions

The polarization is $\mathbf P=(P_x,P_y)$, with $P_z=0$. Its energy density is

$$
f=-\frac a2(P_x^2+P_y^2)+\frac b4(P_x^4+P_y^4)+\frac{3b}{2}P_x^2P_y^2+\frac g2|\nabla\mathbf P|^2,
$$

with $a,b,g>0$. The quadratic term is essential: the quartic terms alone are smallest at $\mathbf P=0$ and have no domains. The gradient term is isotropic: $|\nabla\mathbf P|^2$ is the sum of the squares of all derivatives $\partial_iP_j$.

A wall is planar, and $\mathbf P$ depends on the coordinate $s$ along its normal $\mathbf n$. A prime means $d/ds$. If $f_0$ is the energy density of a uniform domain, the wall energy per area is

$$
\sigma=\int_{-\infty}^{\infty}(f-f_0)\,ds .
$$

Strain energy is left out at first. Electrostatic energy is included as follows. Without free charge, the normal component of the displacement is constant across the wall. If the field vanishes in both domains, a departure $\delta P_n$ of the normal polarization from its domain value creates a field $-\delta P_n/(\varepsilon_0\varepsilon_b)$, where $\varepsilon_b$ is the background permittivity. The cost per volume is

$$
w_{\rm dep}=\frac{(\delta P_n)^2}{2\varepsilon_0\varepsilon_b}\ge 0 .
$$

It vanishes when $\mathbf n\cdot\mathbf P$ is constant through the wall.

## Theorem

Let $P_0=\sqrt{a/b}$ and $\ell=\sqrt{2g/a}$.

1. The uniform states of least energy are $(\pm P_0,0)$ and $(0,\pm P_0)$.
2. Between $(P_0,0)$ and $(0,P_0)$, the least wall energy is $\sigma_{90}=aP_0^2\ell/3$. Up to a shift of $s$, it is reached by
$$
P_x=\frac{P_0}{2}\left(1-\tanh\frac s\ell\right),\qquad P_y=\frac{P_0}{2}\left(1+\tanh\frac s\ell\right).
$$
With normal $[110]$ this wall carries no bound charge.
3. Between $(P_0,0)$ and $(-P_0,0)$, the least wall energy is $\sigma_{180}=2\sigma_{90}$. With normal $[010]$ and $w_{\rm dep}$ included, it is reached by the Ising wall $P_x=-P_0\tanh(s/\ell)$, $P_y=0$.

## Lemma 1: the energy separates

Define the components along the diagonals,

$$
u=\frac{P_x+P_y}{\sqrt2},\qquad v=\frac{P_x-P_y}{\sqrt2},
$$

so that $P_x=(u+v)/\sqrt2$ and $P_y=(u-v)/\sqrt2$. With $v_0^2=a/(2b)=P_0^2/2$,

$$
f-f_0=\frac g2(u'^2+v'^2)+\frac b2(u^2-v_0^2)^2+\frac b2(v^2-v_0^2)^2 .
$$

**Proof.** A rotation preserves lengths, so $P_x^2+P_y^2=u^2+v^2$, and likewise for the derivatives. In the fourth powers the odd terms cancel:

$$
P_x^4+P_y^4=\frac{(u+v)^4+(u-v)^4}{4}=\frac{u^4+6u^2v^2+v^4}{2}.
$$

The product is $P_xP_y=(u^2-v^2)/2$, hence

$$
P_x^2P_y^2=\frac{u^4-2u^2v^2+v^4}{4}.
$$

The quartic energy is therefore

$$
\frac b8(u^4+6u^2v^2+v^4)+\frac{3b}{8}(u^4-2u^2v^2+v^4)=\frac b2(u^4+v^4).
$$

The mixed terms are $+6b/8$ and $-6b/8$, and they cancel. Since $bv_0^2=a/2$, completing the square gives

$$
-\frac a2u^2+\frac b2u^4=\frac b2(u^2-v_0^2)^2-\frac b2v_0^4 ,
$$

and the same for $v$. The two constants add to $-bv_0^4=-a^2/(4b)$. The remaining terms are squares, which vanish together for uniform $u=\pm v_0$, $v=\pm v_0$. Hence $f_0=-a^2/(4b)$. $\square$

The four sign choices prove part 1. For example, $u=v=v_0$ gives $P_x=\sqrt2\,v_0=P_0$ and $P_y=0$, while $u=v_0$, $v=-v_0$ gives $(0,P_0)$.

## Lemma 2: the least energy of one kink

Let $\phi(s)$ run from $v_0$ at $s=-\infty$ to $-v_0$ at $s=+\infty$. Then

$$
\int\left[\frac g2\phi'^2+\frac b2(v_0^2-\phi^2)^2\right]ds\ \ge\ \frac43\sqrt{gb}\,v_0^3 ,
$$

with equality for $\phi=-v_0\tanh[(s-s_0)/\ell]$ and no other profile.

**Proof.** Write $W=v_0^2-\phi^2$. The integrand equals

$$
\frac12\left(\sqrt g\,|\phi'|-\sqrt b\,|W|\right)^2+\sqrt{gb}\,|\phi'||W| .
$$

Dropping the square cannot raise the integral. For the rest,

$$
\int|\phi'||W|\,ds\ge\left|\int\phi'W\,ds\right|
=\left|\left[v_0^2\phi-\frac{\phi^3}{3}\right]_{v_0}^{-v_0}\right|=\frac{4v_0^3}{3}.
$$

Equality requires $\sqrt g|\phi'|=\sqrt b|W|$ everywhere and a product $\phi'W$ that never changes sign. Its integral is negative, so wherever $|\phi|<v_0$,

$$
\phi'=-\sqrt{b/g}\,(v_0^2-\phi^2).
$$

The continuous function $\phi$ has a zero at some $s_0$. Integrating from there gives $\phi=-v_0\tanh[v_0\sqrt{b/g}\,(s-s_0)]$, which stays inside $|\phi|<v_0$ for all finite $s$. Its length is

$$
\frac{1}{v_0}\sqrt{\frac gb}=\sqrt{\frac{2b}{a}\frac gb}=\sqrt{\frac{2g}{a}}=\ell .\qquad\square
$$

At equality the gradient and local energies are equal at every point, so each supplies half the wall energy. This will be used for the strain.

## Proof of parts 2 and 3

**The 90° wall.** From $(P_0,0)$ to $(0,P_0)$, $u$ starts and ends at $v_0$, and $v$ goes from $v_0$ to $-v_0$. By Lemma 1 the energy is a sum of a $u$ part and a $v$ part. The $u$ part is at least zero, reached by constant $u=v_0$. Lemma 2 bounds the $v$ part. Both bounds are reached together by

$$
u=v_0,\qquad v=-v_0\tanh(s/\ell).
$$

Transforming back with $v_0/\sqrt2=P_0/2$ gives the stated profile. Its energy is

$$
\sigma_{90}=\frac43\sqrt{gb}\left(\frac{a}{2b}\right)^{3/2}
=\frac{\sqrt2}{3}\frac{\sqrt g\,a^{3/2}}{b}
=\frac13\,a\,\frac ab\sqrt{\frac{2g}{a}}=\frac{aP_0^2\ell}{3}.
$$

For normal $[110]$, $\mathbf n\cdot\mathbf P=u$ is constant. Thus $w_{\rm dep}=0$, and since this energy cannot be negative, including it leaves the minimum unchanged.

The field equation can be checked directly. With $t=\tanh(s/\ell)$, $v=-v_0t$ has $gv''=2gv_0t(1-t^2)/\ell^2=av_0t(1-t^2)$. The local force is $-av+2bv^3=av_0t-2bv_0^3t^3$, which is the same because $2bv_0^2=a$.

**The 180° wall.** From $(P_0,0)$ to $(-P_0,0)$, both $u$ and $v$ go from $v_0$ to $-v_0$. Lemma 2 applies twice, so the least energy is $2\sigma_{90}$. It is reached for any two centres:

$$
u=-v_0\tanh\frac{s-d/2}{\ell},\qquad v=-v_0\tanh\frac{s+d/2}{\ell}.
$$

The transverse component is

$$
P_y=\frac{P_0}{2}\left[\tanh\frac{s+d/2}{\ell}-\tanh\frac{s-d/2}{\ell}\right].
$$

For normal $[010]$ this is the normal component, so $w_{\rm dep}=0$ requires $d=0$. The two kinks then coincide and form the Ising wall. $\square$

Relaxing $P_x$ and $P_y$ freely on a grid of step $0.1\ell$ gives 0.33322 and 0.66644 in units of $aP_0^2\ell$, against $1/3$ and $2/3$. The 90° calculation started from a noisy straight ramp, the 180° one from a path rotating through $P_y$.

## Remark 1: what the factor of two means

A 180° wall in this model is two 90° walls that exert no force on each other. When $d\gg\ell$, a domain $(0,P_0)$ lies between them; when $d=0$ the polarization passes through zero. These very different profiles have equal energy as long as charge and strain play no part.

The normal decides whether this freedom survives. With $[010]$, separation creates bound charge. With $[001]$, both polarization components lie in the wall plane and no separation creates charge. Strain, discussed below, then opposes a wide intermediate domain.

## Remark 2: other values of the coupling

Replace $3b/2$ by $kb/2$, with $k>1$ so that the same domains remain stable. The Ising energy does not change, because $P_xP_y=0$ along its path. The 90° energy does change.

Take the limit in which strong depolarization holds $u=v_0$ in a $[110]$ wall. The formulas in Lemma 1 give the coefficient of $v^4$ as $b/8+kb/8$. The local energy is even in $v$ and stationary at the domain values $v=\pm v_0$, so its excess must be

$$
\frac{b(1+k)}{8}(v^2-v_0^2)^2 .
$$

At $k=3$ the prefactor is $b/2$, as before. Lemma 2 shows that the energy scales as the square root of this prefactor. Therefore

$$
\frac{\sigma_{90}}{\sigma_{180}}=\frac12\sqrt{\frac{1+k}{4}}=\frac{\sqrt{1+k}}{4},
$$

with $\sigma_{180}$ the Ising energy. Under this constraint the ratio is one half at $k=3$ and at no other $k$. If $u$ can relax, the constrained 90° value is an upper bound.

The coupling also controls the force between the kinks. Without charge and strain, the energy change to first order in $k-3$ is $(k-3)(b/2)J(d)$, where

$$
J(d)=\int P_x^2P_y^2\,ds=\frac{P_0^4}{16}\int\left(\operatorname{sech}^2\frac{s+d/2}{\ell}-\operatorname{sech}^2\frac{s-d/2}{\ell}\right)^2ds .
$$

This uses $P_xP_y=(u^2-v^2)/2$. The two squared terms contribute $4\ell/3$ each, and the overlap term is subtracted. The overlap of two identical single-peaked even functions falls as they move apart, so $J$ rises from zero at $d=0$ to $P_0^4\ell/6$ at large $d$. Hence the kinks attract for $k$ slightly above 3 and repel for $k$ slightly below it.

Free relaxation agrees at finite distance from $k=3$. At $k=3.5$ the largest $|P_y|$ in the 180° wall vanishes to four decimals, whereas at $k=2.5$ it reaches $0.9999P_0$: the wall has opened into two 90° walls. Its energy is then that of two 90° walls, so the ratio to this opened wall is again one half, while the Ising wall costs more.

## Remark 3: the third component

The theorem compares two-component profiles. Suppose $P_z$ is allowed, with the cubic extension of the same energy. A small $P_z$ then feels the operator

$$
-g\frac{d^2}{ds^2}-a+3b(P_x^2+P_y^2).
$$

On the 90° wall $P_x^2+P_y^2=P_0^2(1+t^2)/2$, and on the Ising wall it is $P_0^2t^2$. Using $g=a\ell^2/2$ and $t^2=1-\operatorname{sech}^2(s/\ell)$, both cases become

$$
\frac a2\left[-\ell^2\frac{d^2}{ds^2}+4-c\,\operatorname{sech}^2\frac s\ell\right],\qquad c_{90}=3,\quad c_{180}=6 .
$$

The nodeless function $\operatorname{sech}^\mu(s/\ell)$ is the lowest state if $\mu(\mu+1)=c$, with eigenvalue $a(4-\mu^2)/2$. For the 90° wall $\mu=1.303$ and the eigenvalue is $1.151a$, so the wall is stable against small $P_z$. For the Ising wall $\mu=2$ and the eigenvalue is zero. Stability there is marginal, and part 3 is not claimed for three components.

## Example with rough PbTiO3 values

Take $P_0=75$ µC/cm² $=0.75$ C/m², a relative permittivity of 80 along the polarization, and $g=10^{-10}$ J m³/C², at 300 K. The curvature of the local energy along $\mathbf P$ is $-a+3bP_0^2=2a$. It equals the inverse susceptibility, so

$$
a=\frac{1}{2\varepsilon_0(80-1)}=7.15\times10^8\ \mathrm{J\,m/C^2},\qquad b=\frac{a}{P_0^2}=1.27\times10^9\ \mathrm{J\,m^5/C^4}.
$$

Subtracting 1 counts the whole dielectric response as a response of $\mathbf P$. If a background $\varepsilon_b=7$ is split off, as in the charge estimate below, $80-1$ becomes $80-7$: $a$ then rises by 8% and the wall energies by 4%. This small change is ignored here.

The wall length is $\ell=\sqrt{2\times10^{-10}/(7.15\times10^8)}$ m $=0.529$ nm, and the full width $2\ell$ is 1.06 nm. Then

$$
\sigma_{90}=\frac{(7.15\times10^8)(0.75)^2(0.529\times10^{-9})}{3}\ \mathrm{J/m^2}=70.9\ \mathrm{mJ/m^2},
$$

or 0.442 eV/nm². The 180° wall costs 141.8 mJ/m², or 0.885 eV/nm². At the centre of the 90° wall $|\mathbf P|=P_0/\sqrt2=53$ µC/cm²: the polarization shrinks as it turns.

Splitting the $[010]$ wall by $d=\ell$ would add a depolarizing energy of about 750 mJ/m² for $\varepsilon_b=7$, five times the wall energy. In this example charge firmly prevents the wall from splitting through $P_y$. Splitting through $P_z$, which the two-component model leaves out, would create no charge at a $[010]$ wall.

## Remark 4: strain changes the ratio

Electrostriction gives the stress-free strains $e_{xx}=Q_{11}P_x^2+Q_{12}P_y^2$, $e_{yy}=Q_{11}P_y^2+Q_{12}P_x^2$, $e_{zz}=Q_{12}(P_x^2+P_y^2)$ and $2e_{xy}=Q_{44}P_xP_y$. Inside a planar wall the strains parallel to the plane must keep their domain values, while the normal direction is free of stress. For isotropic elasticity with Young modulus $Y$ and Poisson ratio $\nu$, misfits $e_1,e_2$ cost

$$
w_{\rm el}=\frac{Y}{2(1-\nu^2)}(e_1^2+e_2^2+2\nu e_1e_2).
$$

For the $[010]$ Ising wall the misfits along $x$ and $z$ are

$$
e_1=-Q_{11}(P_0^2-P_x^2),\qquad e_2=-Q_{12}(P_0^2-P_x^2).
$$

For the $[110]$ wall with $u=v_0$, the strain along $[1\bar10]$ is $(e_{xx}+e_{yy})/2-e_{xy}$. Inserting $P_x^2+P_y^2=v_0^2+v^2$ and $P_xP_y=(v_0^2-v^2)/2$, and subtracting the domain value, gives

$$
e_1=-\left(\frac{Q_{11}+Q_{12}}2+\frac{Q_{44}}4\right)(v_0^2-v^2),\qquad e_2=-Q_{12}(v_0^2-v^2).
$$

In both walls $w_{\rm el}$ has the same shape as the local energy already present. It multiplies that energy by $1+r$, and Lemma 2 then multiplies $\sigma$ by $\sqrt{1+r}$. Let $E$ be the elastic energy of the original profile. The local part of $\sigma$ is $\sigma/2$, so $r=2E/\sigma$ and

$$
\sigma'=\sigma\sqrt{1+2E/\sigma}.
$$

This holds with $u$ kept uniform in the 90° wall and $P_y=0$ in the 180° wall.

With rough values $Q_{11}=0.09$, $Q_{12}=-0.03$, $Q_{44}=0.07$ m⁴/C², $Y=150$ GPa and $\nu=0.30$, $E$ is 10.6 mJ/m² for the 90° wall and 135.7 mJ/m² for the 180° wall. Hence

$$
\sigma'_{90}=70.9\sqrt{1+0.30}=80.8,\qquad \sigma'_{180}=141.8\sqrt{1+1.91}=242\ \mathrm{mJ/m^2}.
$$

The ratio falls from 0.50 to 0.33. The largest contribution is the misfit along the polar axis of the 180° wall: at its centre $|e_1|=0.09\times0.75^2=5.1\%$, against $1.3\%$ in the 90° wall. Strain also narrows the walls, since by Lemma 2 the length scales as $1/\sqrt{1+r}$. The 180° wall shrinks to $0.529/\sqrt{2.91}=0.31$ nm, less than one plane spacing of 0.40 nm. The value 242 mJ/m² and the ratio 0.33 are therefore continuum figures at the edge of their validity.

A 90° wall with normal $[001]$ would join domains whose in-plane strains differ by $(Q_{11}-Q_{12})P_0^2=6.75\%$. This is why strain opposes splitting a $[001]$ 180° wall: the elastic energy of a wide intermediate domain grows in proportion to its width.

## Remark 5: the model beside PbTiO3

PbTiO3 is tetragonal at room temperature, and the chosen polarization and permittivities are of its rough size. The gradient coefficient is only a rough input; doubling it raises both energies by 41% and leaves their ratio unchanged. The value one half should not be read as a prediction for the material, because strain alone moves it to about one third in the continuum estimate here. Four further corrections, each taken separately and without strain, show what else matters.

- **Unequal permittivities.** The curvature across $\mathbf P$ is $(k-1)a$. A transverse permittivity of 120 gives $k=1+2(79/119)=2.33$, and the constrained ratio becomes $\sqrt{3.33}/4=0.456$. The 180° energy in this ratio is that of the Ising wall. If $P_z$ is allowed and strain is left out, a wall that opens through $P_z$ costs less at this $k$.
- **Sixth-order energy.** Use $-a_6P^2/2+b_6P^4/4+c_6P^6/6$, keeping $P_0$ and the longitudinal permittivity fixed. Set $a_6=(T_0-T)/(\varepsilon_0C)$ with rough values $T_0=750$ K for the Curie–Weiss temperature and $C=1.5\times10^5$ K for the Curie constant. The 180° energy falls by 15%, to 120 mJ/m². The 90° value would also need the sixth-order coupling, which is not specified here.
- **Gradient anisotropy.** If the 90° wall sees half the gradient coefficient of the 180° wall, a trial value, the ratio is $\tfrac12\sqrt{0.5}=0.354$.
- **Lattice planes.** The length $\ell$ is only 1.3 times a plane spacing of 0.40 nm. In a nearest-neighbour chain the 180° energy is 138.6 mJ/m² with the wall centred between planes, 2.3% below the continuum value. Moving the centre onto a plane changes it by 0.54 mJ/m², an estimate of the pinning barrier in this chain without strain. Both lattice effects grow steeply as the wall narrows. With the local energy multiplied by 2.91, as for the strained 180° wall, the same chain gives about 210 mJ/m² instead of 242 and a barrier of about 30 mJ/m². The small figures should therefore not be carried over to the material.

These corrections need not add, since several of them alter the same profile. The numerical output below lists the inputs and results.

## Numbers as computed

```
REDUCED UNITS (energy unit a P0^2 l)
relaxed 90 degree wall energy: 0.33322
relaxed 180 degree wall energy: 0.66644
relaxed ratio 90/180: 0.50000
largest drift of normal component, 90 wall (P0): 9.8e-09
k=3.5: largest |Py| in relaxed 180 wall (P0): 0.0000
k=2.5: largest |Py| in relaxed 180 wall (P0): 0.9999
lowest Pz stiffness on 90 wall (a): 1.1514
lowest Pz stiffness on Ising wall (a): 0.0000
EXAMPLE INPUTS (rough, regime of PbTiO3)
temperature: 300 K
P0: 75 uC/cm2
relative permittivity along P, across P: 80, 120
gradient coefficient g: 1.0e-10 J m3/C2
plane spacing: 0.40 nm
EXAMPLE RESULTS
a: 7.148e+08 J m/C2
b: 1.271e+09 J m5/C4
wall length l: 0.529 nm
full width 2l: 1.058 nm
|P| at centre of 90 wall: 53.0 uC/cm2
90 wall energy: 70.89 mJ/m2 = 0.442 eV/nm2
180 wall energy: 141.79 mJ/m2 = 0.885 eV/nm2
NEGLECTED EFFECTS
Q11, Q12, Q44: 0.09, -0.03, 0.07 m4/C2
Young modulus, Poisson ratio: 150 GPa, 0.30
strain misfit of 90 wall with normal [001]: 6.75 %
elastic energy, unrelaxed 90 wall: 10.58 mJ/m2
elastic energy, unrelaxed 180 wall: 135.73 mJ/m2
90 wall with strain: 80.79 mJ/m2
180 wall with strain: 242.06 mJ/m2
ratio 90/180 with strain: 0.334
coupling k from the two permittivities: 2.328
ratio 90/180 with that k: 0.456
Curie-Weiss temperature, constant: 750 K, 1.5e+05 K
180 wall with sixth-order term: 120.11 mJ/m2
trial gradient coefficient ratio 90/180: 0.50
energy ratio 90/180 with it: 0.354
180 wall on lattice, between planes: 138.55 mJ/m2
lattice pinning barrier: 5.4e-01 mJ/m2
background permittivity: 7
depolarizing energy, 180 wall split by l: 751 mJ/m2
```
